**Finite-barrier lowering in a triangular silicon well**

The program studies the lowering $eF\lambda m_{ox}/m_s$, where $eF$ is the force in silicon, $\lambda=\hbar/\sqrt{2m_{ox}V_0}$ is the oxide amplitude decay length, $V_0$ is the barrier height, and $m_{ox}$ and $m_s$ are the oxide and silicon masses. It asserts that a finite-difference Hamiltonian agrees with the Airy matching condition and the expanded law for three silicon masses. At a very high barrier it asserts the next coefficient for three levels and three masses. Further assertions cover the force on the hard wall, the oxide probability and the shift of charge towards the interface. For the example, the leading lowering is 4.279 meV and the matched value is 4.326 meV. The output also sizes neglected effects; the classical image energy, 13.7 meV, is larger than the lowering itself. The estimates for tunnelling, image energy and conserved valley wavevector are printed without separate assertions.

## Check in Python

```python
"""Energy lowering of a triangular silicon well by a finite oxide barrier.

Result under test, for silicon at x > 0 and oxide at x < 0:
  lowering = force * decay * ratio * [1 + (E0/V0)*(1/2 - ratio/3) + ...]
force : e times the silicon field          V0 : barrier height
decay : hbar/sqrt(2*oxide mass*V0)         E0 : hard-wall level
ratio : oxide mass / silicon mass
The wave and (its slope)/(mass) are continuous at the interface.
Internal units: eV and nm; masses in units of the free-electron mass.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import airy, airye, ai_zeros

# hbar^2/(2 m0) in eV nm^2
KIN = const.hbar**2 / (2 * const.m_e) / const.e * 1e18

# Rough typical inputs for a heavily doped Si(100)/SiO2 channel
FIELD_MV_CM = 0.5
FORCE = FIELD_MV_CM * 0.1          # eV/nm
V0 = 3.1                           # eV
M_SI, M_LIGHT, M_OX = 0.916, 0.19, 0.5
EPS_SI, EPS_OX = 11.7, 3.9
ACCEPTORS_CM3 = 8e17
TEMPERATURE = 300.0
OXIDE_NM = 2.0
BREAKDOWN_MV_CM = 10.0
INVERSION_CM2 = 1e11
LATTICE_NM, VALLEY_FRACTION = 0.543, 0.85
M_OX_LOW = 0.4

# Magnitudes of Airy zeros, polished by Newton steps
zeros = -ai_zeros(3)[0]
for _ in range(2):
    value, slope_value = airy(-zeros)[:2]
    zeros = zeros + value / slope_value


def airy_length(mass):
    return (KIN / (mass * FORCE)) ** (1 / 3)


def hard_level(n, mass):
    return zeros[n] * FORCE * airy_length(mass)


def leading_lowering(mass, barrier, ox_mass=M_OX):
    return FORCE * np.sqrt(KIN / (ox_mass * barrier)) * ox_mass / mass


def next_coefficient(mass):
    return 0.5 - M_OX / (3 * mass)


def matched_lowering(n, mass, barrier, tilt=0.0, ox_mass=M_OX):
    """Lowering from the full matching condition; tilt = oxide force."""
    length = airy_length(mass)

    def oxide_log_slope(energy):
        if tilt == 0:
            return np.sqrt(ox_mass * (barrier - energy) / KIN)
        ox_length = (KIN / (ox_mass * tilt)) ** (1 / 3)
        z = (barrier - energy) / (tilt * ox_length)
        _, _, bi, bi_slope = airye(z)
        return bi_slope / bi / ox_length

    def scaled_offset(energy):
        return ox_mass / mass / (oxide_log_slope(energy) * length)

    def mismatch(y):
        ai, ai_slope = airy(y - zeros[n])[:2]
        energy = FORCE * length * (zeros[n] - y)
        return ai - ai_slope * scaled_offset(energy)

    upper = 1.2 * scaled_offset(hard_level(n, mass))
    root = brentq(mismatch, 0, upper, xtol=1e-15, rtol=1e-14)
    return FORCE * length * root


def grid_state(mass, barrier=None, inverse_width=0.0, step=0.005):
    """Lowest state on a grid; barrier=None puts a hard wall at x=0."""
    n_ox = 0 if barrier is None else int(round(2.5 / step))
    n_si = int(round(18.0 / step))
    j = np.arange(-n_ox + 1, n_si)
    x = j * step
    height = 0.0 if barrier is None else barrier
    potential = np.where(j > 0, FORCE * (x - inverse_width * x**2 / 2),
                         height)
    potential = np.where(j == 0, height / 2, potential)
    half_nodes = np.arange(len(j) + 1) + j[0] - 0.5
    hop = KIN / np.where(half_nodes > 0, mass, M_OX) / step**2
    energy, vector = eigh_tridiagonal(
        hop[:-1] + hop[1:] + potential, -hop[1:-1],
        select="i", select_range=(0, 0))
    density = vector[:, 0] ** 2
    density /= density.sum()
    in_oxide = density[j < 0].sum() + density[j == 0].sum() / 2
    silicon_moment = np.sum(density[j > 0] * x[j > 0])
    return energy[0], in_oxide, silicon_moment


# Grid Hamiltonian against matching condition and expanded law
for mass in (M_LIGHT, 0.5, M_SI):
    wall_energy = hard_level(0, mass)
    grid_energy = grid_state(mass, V0)[0]
    matched = matched_lowering(0, mass, V0)
    # Second-order grid error is well below 5 micro-eV at this step
    assert abs(grid_energy - wall_energy + matched) < 5e-6
    expanded = leading_lowering(mass, V0) * (
        1 + next_coefficient(mass) * wall_energy / V0)
    # Omitted higher orders are largest for the light mass
    assert abs((wall_energy - grid_energy) / expanded - 1) < 0.015

# Next coefficient at a very high barrier, several levels and masses
for mass in (M_LIGHT, 0.5, M_SI):
    for n in range(3):
        high = 3000.0
        relative = (matched_lowering(n, mass, high)
                    / leading_lowering(mass, high) - 1)
        measured = relative * high / hard_level(n, mass)
        assert abs(measured - next_coefficient(mass)) < 5e-3

# Pressure on the hard wall equals the force for each level
L = airy_length(M_SI)
pressures = []
for a in zeros:
    norm = quad(lambda x: airy(x / L - a)[0] ** 2, 0, 20 * L,
                limit=200)[0]
    wall_slope = airy(-a)[1] / L
    pressures.append(KIN / M_SI * wall_slope**2 / norm)
assert np.allclose(pressures, FORCE, rtol=1e-7)

# Oxide probability and displacement from the grid state
E0 = hard_level(0, M_SI)
decay = np.sqrt(KIN / (M_OX * V0))
offset = decay * M_OX / M_SI
lead = leading_lowering(M_SI, V0)
exact = matched_lowering(0, M_SI, V0)
corrected = lead * (1 + next_coefficient(M_SI) * E0 / V0)
grid_energy, oxide_probability, silicon_moment = grid_state(M_SI, V0)
dv = 0.01
energy_slope = -(matched_lowering(0, M_SI, V0 + dv)
                 - matched_lowering(0, M_SI, V0 - dv)) / (2 * dv)
assert abs(oxide_probability / energy_slope - 1) < 3e-3
assert abs(oxide_probability / (lead / (2 * V0)) - 1) < 0.05
wall_grid, _, wall_moment = grid_state(M_SI)
assert abs(wall_moment - 2 * E0 / (3 * FORCE)) < 1e-4
displacement = wall_moment - silicon_moment
assert abs(displacement / offset - 1) < 0.05

# Oxide field and tunnelling estimate
oxide_force = FORCE * EPS_SI / EPS_OX
tilted = matched_lowering(0, M_SI, V0, tilt=oxide_force)
level = E0 - exact
exponent = 2 * quad(lambda s: np.sqrt(
    M_OX * (V0 - oxide_force * s - level) / KIN), 0, OXIDE_NM)[0]
# Classical round trip: twice the maximum momentum divided by force
attempt_energy = FORCE / (2 * np.sqrt(M_SI * level / KIN))
broadening = attempt_energy * np.exp(-exponent)

# Depletion curvature and inversion charge
permittivity = EPS_SI * const.epsilon_0
field_si = FIELD_MV_CM * 1e8
width_nm = permittivity * field_si / (
    const.e * ACCEPTORS_CM3 * 1e6) * 1e9
bending = FORCE * width_nm / 2
bent_wall = grid_state(M_SI, inverse_width=1 / width_nm)[0]
bent_finite = grid_state(M_SI, V0, inverse_width=1 / width_nm)[0]
inversion_field = const.e * INVERSION_CM2 * 1e4 / permittivity / 1e8

# Classical image energy averaged in the hard-wall ground state
image_strength = (const.e / (16 * np.pi * permittivity) * 1e9
                  * (EPS_SI - EPS_OX) / (EPS_SI + EPS_OX))
ground_norm = quad(lambda x: airy(x / L - zeros[0])[0] ** 2,
                   0, 20 * L)[0]
inverse_x = quad(lambda x: airy(x / L - zeros[0])[0] ** 2 / x,
                 1e-10, 20 * L)[0] / ground_norm
image_energy = image_strength * inverse_x

# Other valleys, thermal energy and uncertain oxide mass
light_E0 = hard_level(0, M_LIGHT)
light_exact = matched_lowering(0, M_LIGHT, V0)
parallel_k = VALLEY_FRACTION * 2 * np.pi / LATTICE_NM
light_conserved = (FORCE * M_OX / M_LIGHT
                   / np.sqrt(1 / decay**2 + parallel_k**2))
thermal = const.k * TEMPERATURE / const.e
spacing = (hard_level(1, M_SI) - matched_lowering(1, M_SI, V0)) - level
low_mass = matched_lowering(0, M_SI, V0, ox_mass=M_OX_LOW)


def show(label, number, unit="", digits=4):
    print(f"{label}: {number:.{digits}g} {unit}".rstrip())


show("silicon field", FIELD_MV_CM, "MV/cm")
show("force", FORCE, "eV/nm")
show("barrier height", V0, "eV")
show("silicon normal mass", M_SI, "m0")
show("oxide mass", M_OX, "m0")
show("mass ratio oxide/silicon", M_OX / M_SI)
show("first Airy zero magnitude", zeros[0], "", 6)
show("Airy length L", L, "nm")
show("hard-wall level", E0 * 1e3, "meV", 5)
show("oxide decay length", decay, "nm")
show("wall offset delta", offset, "nm")
show("delta/L", offset / L)
show("leading lowering", lead * 1e3, "meV")
show("leading lowering in SI", lead * const.e, "J")
show("next-order relative correction",
     100 * next_coefficient(M_SI) * E0 / V0, "%", 3)
show("corrected lowering", corrected * 1e3, "meV")
show("matched lowering", exact * 1e3, "meV")
show("grid lowering", (E0 - grid_energy) * 1e3, "meV")
show("finite-barrier level", level * 1e3, "meV", 5)
show("oxide probability", oxide_probability, "", 3)
show("barrier energy P*V0", oxide_probability * V0 * 1e3, "meV", 3)
show("hard-wall mean distance", wall_moment, "nm")
show("shift towards oxide", displacement, "nm", 3)
show("relative permittivity Si", EPS_SI)
show("relative permittivity oxide", EPS_OX)
show("oxide field", oxide_force * 10, "MV/cm", 3)
show("rough breakdown field", BREAKDOWN_MV_CM, "MV/cm", 3)
show("lowering with tilted barrier", tilted * 1e3, "meV")
show("oxide thickness for tunnelling", OXIDE_NM, "nm", 3)
show("tunnelling exponent", exponent, "", 3)
show("rough tunnelling broadening", broadening, "eV", 1)
show("acceptor density", ACCEPTORS_CM3, "cm^-3", 2)
show("depletion width", width_nm, "nm", 3)
show("depletion band bending", bending, "eV", 3)
show("level change by curvature", (bent_wall - wall_grid) * 1e3,
     "meV", 3)
show("lowering with curvature", (bent_wall - bent_finite) * 1e3,
     "meV", 4)
show("inversion density considered", INVERSION_CM2, "cm^-2", 2)
show("field change by that density", inversion_field, "MV/cm", 2)
show("classical image energy", image_energy * 1e3, "meV", 3)
show("temperature", TEMPERATURE, "K", 3)
show("thermal energy", thermal * 1e3, "meV", 3)
show("spacing to next subband", spacing * 1e3, "meV", 4)
show("alternative oxide mass", M_OX_LOW, "m0")
show("lowering with that oxide mass", low_mass * 1e3, "meV", 3)
show("fourfold-valley normal mass", M_LIGHT, "m0")
show("fourfold hard-wall level", light_E0 * 1e3, "meV", 5)
show("fourfold leading lowering",
     leading_lowering(M_LIGHT, V0) * 1e3, "meV", 4)
show("fourfold matched lowering", light_exact * 1e3, "meV", 4)
show("valley in-plane wavevector", parallel_k, "1/nm", 3)
show("fourfold lowering, k conserved", light_conserved * 1e3,
     "meV", 2)
print("tests ok")
```

Printed output:

```
silicon field: 0.5 MV/cm
force: 0.05 eV/nm
barrier height: 3.1 eV
silicon normal mass: 0.916 m0
oxide mass: 0.5 m0
mass ratio oxide/silicon: 0.5459
first Airy zero magnitude: 2.33811
Airy length L: 0.9405 nm
hard-wall level: 109.95 meV
oxide decay length: 0.1568 nm
wall offset delta: 0.08558 nm
delta/L: 0.091
leading lowering: 4.279 meV
leading lowering in SI: 6.856e-22 J
next-order relative correction: 1.13 %
corrected lowering: 4.327 meV
matched lowering: 4.326 meV
grid lowering: 4.325 meV
finite-barrier level: 105.62 meV
oxide probability: 0.000713
barrier energy P*V0: 2.21 meV
hard-wall mean distance: 1.466 nm
shift towards oxide: 0.0871 nm
relative permittivity Si: 11.7
relative permittivity oxide: 3.9
oxide field: 1.5 MV/cm
rough breakdown field: 10 MV/cm
lowering with tilted barrier: 4.334 meV
oxide thickness for tunnelling: 2 nm
tunnelling exponent: 24.4
rough tunnelling broadening: 4e-13 eV
acceptor density: 8e+17 cm^-3
depletion width: 40.4 nm
depletion band bending: 1.01 eV
level change by curvature: -1.62 meV
lowering with curvature: 4.17 meV
inversion density considered: 1e+11 cm^-2
field change by that density: 0.015 MV/cm
classical image energy: 13.7 meV
temperature: 300 K
thermal energy: 25.9 meV
spacing to next subband: 82.25 meV
alternative oxide mass: 0.4 m0
lowering with that oxide mass: 3.87 meV
fourfold-valley normal mass: 0.19 m0
fourfold hard-wall level: 185.74 meV
fourfold leading lowering: 20.63 meV
fourfold matched lowering: 20.21 meV
valley in-plane wavevector: 9.84 1/nm
fourfold lowering, k conserved: 11 meV
tests ok
```
